# Fast luminescence decay from carrier diffusion in a bimolecular emitter

## Question

I want to characterize an InP film about 3 µm thick by time-resolved photoluminescence. A short pulse near 780 nm creates carriers in roughly the first 300 nm, and I record the total light against time. If the trace drops steeply in the first fraction of a nanosecond and then levels off into a slow tail, I would read the steep part as a short recombination lifetime.

A colleague objects that the carriers may simply be diffusing into the film. But diffusion destroys no carriers, and I collect light from the whole thickness. How can it make the total light fall? If it can, is there anything in the trace that separates it from real recombination?

## Answer

Diffusion conserves the number of carriers, but the light does not measure their number. In a bimolecular emitter an electron must meet a hole, so the light depends on how closely the pairs are packed.

### What the light measures

Let \(n(z,t)\) be the density of excess electron-hole pairs at depth \(z\), and \(N_0\) the background density from doping. The excess emission per unit area is

\[
I(t)=B\int_0^d n\,(n+N_0)\,dz ,
\]

where \(B\) is the radiative coefficient and \(d\) the thickness. I first assume high injection, \(n\gg N_0\), so that \(I\propto\int n^2dz\), and neglect self-absorption. Both are revisited below.

Spread a fixed number of pairs \(N\) per unit area uniformly over a width \(L\). Then \(n=N/L\) and \(\int n^2dz=N^2/L\). Doubling the width halves the light without the loss of a single pair.

Electrons and holes diffuse together, because a field builds up that keeps their fluxes equal. With diffusivities \(D_e,D_h\), mobilities \(\mu_e,\mu_h\) and field \(E\), these fluxes are

\[
\Gamma_e=-D_en'-\mu_enE,\qquad \Gamma_h=-D_hn'+\mu_hnE .
\]

Setting them equal gives \(nE=-(D_e-D_h)n'/(\mu_e+\mu_h)\). Inserting this in \(\Gamma_h\) gives \(\Gamma=-Dn'\), with

\[
D=\frac{\mu_eD_h+\mu_hD_e}{\mu_e+\mu_h}
=\frac{2k_BT}{e}\,\frac{\mu_e\mu_h}{\mu_e+\mu_h}.
\]

The last form uses the Einstein relation \(D_{e,h}=\mu_{e,h}k_BT/e\), valid for non-degenerate carriers.

Let pairs be lost at a constant rate \(k=1/\tau\), and let both faces reflect them:

\[
\frac{\partial n}{\partial t}=Dn''-kn,\qquad n'(0,t)=n'(d,t)=0 .
\]

Integrating over \(z\) removes the diffusion term, since \(\int_0^d n''dz=n'(d)-n'(0)=0\). Hence \(N(t)=N(0)e^{-kt}\), whatever \(D\) is.

For the light, multiply the equation by \(2n\) and integrate by parts:

\[
\frac{d}{dt}\int_0^d n^2dz
=2D\,[nn']_0^d-2D\int_0^d(n')^2dz-2k\int_0^d n^2dz .
\]

The boundary term vanishes. The gradient term remains, and it can only lower the light.

### The initial slope

The pulse leaves \(n=n_0e^{-\alpha z}\), where \(1/\alpha\) is the absorption depth. Then \(n'=-\alpha n\), so \(\int(n')^2dz=\alpha^2\int n^2dz\) and

\[
-\left.\frac{1}{I}\frac{dI}{dt}\right|_{t\to0}=2k+2D\alpha^2 .
\]

The initial profile has a slope at the faces, which the boundary conditions forbid at later times. The slope is removed in a layer of width about \(\sqrt{Dt}\). This width vanishes as \(t\to0\), so the limit stands. The reduction of the gradient integral grows as \(\sqrt t\), however, and its time integral adds a \(t^{3/2}\) term to the light. The steepest slope is therefore short-lived.

In a uniform emitter without diffusion, \(n\propto e^{-t/\tau}\) and \(I\propto e^{-2t/\tau}\), so a lifetime is read as 2 divided by the decay rate of the light. Applied to the initial slope, this recipe returns \(1/(k+D\alpha^2)\) instead of \(1/k\).

### The whole curve in a deep film

Take \(d\to\infty\) and write \(n=e^{-kt}u\), so that \(u\) obeys pure diffusion. A reflecting face at \(z=0\) is equivalent to extending the profile evenly to negative \(z\). The Fourier transform of \(n_0e^{-\alpha|z|}\) is \(2\alpha n_0/(\alpha^2+q^2)\), and diffusion multiplies it by \(e^{-Dq^2t}\). By Parseval's theorem, with a factor \(1/2\) for the real half of the space,

\[
\int_0^\infty u^2dz=\frac{1}{4\pi}\int_{-\infty}^{\infty}
\frac{4\alpha^2n_0^2}{(\alpha^2+q^2)^2}\,e^{-2Dq^2t}\,dq .
\]

Put \(q=\alpha x\) and \(s=2D\alpha^2t\), and divide by the initial value \(n_0^2/(2\alpha)\). Then \(I/I_0=e^{-2kt}F(s)\), with

\[
F(s)=\frac2\pi H(s),\qquad
H(s)=\int_{-\infty}^{\infty}\frac{e^{-sx^2}}{(1+x^2)^2}\,dx .
\]

To evaluate \(H\), define \(G(s)=\int e^{-sx^2}/(1+x^2)\,dx\) over the same range. Writing \(x^2=(1+x^2)-1\) in the derivatives gives

\[
G'=G-\sqrt{\pi/s},\qquad H'=H-G ,
\]

with \(G(0)=\pi\) and \(H(0)=\pi/2\). The first equation is \((e^{-s}G)'=-\sqrt{\pi/s}\,e^{-s}\). Since \(\int_0^s v^{-1/2}e^{-v}dv=\sqrt\pi\,\mathrm{erf}\sqrt s\), it yields \(G=\pi e^s\,\mathrm{erfc}\sqrt s\). The second becomes \((e^{-s}H)'=-\pi\,\mathrm{erfc}\sqrt s\). Integration by parts gives

\[
\int_0^s\mathrm{erfc}\sqrt v\,dv
=s\,\mathrm{erfc}\sqrt s+\tfrac12\mathrm{erf}\sqrt s-\sqrt{s/\pi}\,e^{-s}.
\]

Subtract \(\pi\) times this from \(\pi/2\), multiply by \(e^s\), and use \(1-\mathrm{erf}=\mathrm{erfc}\):

\[
F(s)=(1-2s)\,e^s\,\mathrm{erfc}\sqrt s+2\sqrt{s/\pi}.
\]

For small \(s\), \(e^s\mathrm{erfc}\sqrt s=1-2\sqrt{s/\pi}+s-4s^{3/2}/(3\sqrt\pi)+\dots\). The \(\sqrt s\) terms cancel, leaving

\[
F=1-s+\frac{8s^{3/2}}{3\sqrt\pi}+\dots
\]

The linear term confirms the initial slope. For large \(s\), small \(x\) dominates the integral, the denominator tends to 1, and \(F\to2/\sqrt{\pi s}\). This is the dilution law again: the occupied width grows as \(\sqrt t\), so the light falls as \(1/\sqrt t\).

### A finite film, and why one trace is ambiguous

With two reflecting faces, expand \(u\) in cosines with \(q_m=m\pi/d\):

\[
u=a_0+\sum_{m\ge1}a_m\cos(q_mz)\,e^{-Dq_m^2t}.
\]

The mean is \(a_0=n_0(1-\epsilon)/(\alpha d)\), where \(\epsilon=e^{-\alpha d}\). For \(m\ge1\),

\[
a_m=\frac{2n_0}{d}\int_0^de^{-\alpha z}\cos(q_mz)\,dz
=\frac{2n_0}{d}\,\frac{\alpha\,[1-(-1)^m\epsilon]}{\alpha^2+q_m^2}.
\]

The cosines are orthogonal, so \(\int u^2dz\) contains \(d\,a_0^2\) and \((d/2)a_m^2e^{-2Dq_m^2t}\), without cross terms. Dividing by the initial value \(n_0^2(1-\epsilon^2)/(2\alpha)\) gives

\[
\frac{I(t)}{I_0}=\sum_{m\ge0}w_m\,e^{-2(k+Dq_m^2)t},
\]

\[
w_0=\frac{2}{\alpha d}\,\frac{1-\epsilon}{1+\epsilon}
=\frac{2}{\alpha d}\tanh\frac{\alpha d}{2},
\]

\[
w_{m\ge1}=\frac{4\alpha^3[1-(-1)^m\epsilon]^2}{d\,(1-\epsilon^2)(\alpha^2+q_m^2)^2}.
\]

Every \(w_m\) is non-negative, and at \(t=0\) they add up to 1. After the pairs have filled the film, \(w_0e^{-2kt}\) remains.

Now imagine a different sample: a mosaic of isolated patches, each excited uniformly to the same density, with no diffusion between them. Patch \(m\) covers an area fraction \(w_m\) and has a real loss rate \(k_m=k+Dq_m^2\). Its light is proportional to the square of its density, so the mosaic emits \(\sum w_me^{-2k_mt}\). That is the same normalized trace at every time. Its remaining fraction of pairs, however, is \(\sum w_me^{-k_mt}\), not \(e^{-kt}\). Within this model, even a noiseless trace cannot decide between diffusion and a distribution of lifetimes.

### Numbers for the InP film

Take rough mobilities of 4500 and 150 cm²/Vs at 300 K, which give \(D=7.51\) cm²/s, and a true lifetime \(\tau=50\) ns. The peak density is \(2\times10^{17}\) cm⁻³. With an absorption depth of 300 nm \(=3\times10^{-5}\) cm,

\[
2D\alpha^2=\frac{2\times7.51}{(3\times10^{-5})^2}\ \mathrm{s^{-1}}
\approx16.7\ \mathrm{ns^{-1}},\qquad 2k=0.04\ \mathrm{ns^{-1}} .
\]

The initial slope would thus be read as a lifetime of \(2/16.72=0.12\) ns. This is a limit of the model that lasts only about as long as the carriers take to cool: the local slope already reads 0.19 ns at 3 ps and 0.25 ns at 10 ps. A direct numerical solution of the diffusion equation gives an initial rate of 16.69 ns⁻¹, against 16.72 from the formula. The mean slope over the first 100 ps would be read as 0.41 ns, longer because the steepest part passes quickly, but still about 120 times too short.

| Time (ns) | Light | Pairs left |
|---|---|---|
| 0.02 | 0.843 | 0.9996 |
| 0.20 | 0.496 | 0.996 |
| 1.00 | 0.254 | 0.980 |
| 5.00 | 0.164 | 0.905 |
| 20.00 | 0.090 | 0.670 |

The light reaches \(1/e\) at 0.434 ns. By then the film has lost \(1-e^{-0.434/50}=0.86\,\%\) of its pairs. The mosaic with the same trace has lost 52 %.

Here \(\alpha d=10\), so \(w_0=0.20\): spreading alone removes four fifths of the light. The slowest spreading term decays in \(1/(2Dq_1^2)=0.61\) ns. Between 10 and 20 ns the slope returns the correct 50 ns.

### How to tell the difference

**Change the absorption depth.** The spreading rate scales as \(\alpha^2\). At 600 nm depth, with \(D\) unchanged, the numerical solution gives 4.17 ns⁻¹, one quarter of the former value. This ratio belongs to the limiting slope at \(t\to0\); a mean slope over a fixed time window falls by less. In a measurement, compare instead the times at which the light reaches a given fraction of its initial value. While the film is still deep and recombination negligible, the light depends only on \(s=2D\alpha^2t\), so this time becomes four times longer. In the 3 µm film the ratio is about 3.9 for fractions down to one half, but 5.4 at \(1/e\), because at 600 nm depth the level left after spreading, \(w_0=0.39\), lies above \(1/e\). Choose a fraction well above that level. If the whole thickness is excited uniformly, \(n'=0\) and the diffusive part disappears.

Recombination at the front face also depends on depth, but differently. With surface velocity \(S\), the condition becomes \(Dn'(0)=Sn(0)\), and the boundary term in the light balance is \(-2Sn(0)^2\). Divided by \(n_0^2/(2\alpha)\), it adds \(4\alpha S\) to the initial rate, linear in \(\alpha\). For \(S=1000\) cm/s this is 0.13 ns⁻¹, small beside 16.7; a surface a hundred times worse would compete.

**Change the pulse energy at fixed wavelength.** The diffusion equation is linear, so in high injection the normalized trace does not depend on \(n_0\). True bimolecular loss in a uniform film obeys \(dn/dt=-B'n^2\), hence \(n=n_0/(1+B'n_0t)\) and \(I/I_0=(1+B'n_0t)^{-2}\). Its half-time, \((\sqrt2-1)/(B'n_0)\), is inversely proportional to density.

Matching the initial slopes, \(2B'n_0=2D\alpha^2\), would demand \(B'=4.2\times10^{-8}\) cm³/s, some 400 times the rough value \(B=10^{-10}\) cm³/s used here. When the pulse energy is cut to one quarter, the half-time of this fictitious emitter, computed with the 50 ns loss included, rises from 0.050 to 0.196 ns. That of the diffusing film, computed with doping, radiative, Auger and surface losses and weak self-absorption but with \(D\) held fixed, changes from 0.183 to 0.199 ns. At the weaker pulse the two half-times almost coincide, so it is the change with pulse energy that separates them. The test likewise excludes pure Auger loss, whose half-time in a uniform film varies as \(1/n_0^2\). It does not exclude constant loss rates: the mosaic above also gives a normalized trace independent of pulse energy. Against such a distribution of lifetimes, change the absorption depth instead.

**Check the injection level.** If \(N_0\) is not small, the light is proportional to \(\int n^2dz+N_0\int n\,dz\), and spreading reduces only the first integral. In a deep film these integrals start at \(n_0^2/(2\alpha)\) and \(n_0/\alpha\), so the diffusive part of the initial rate becomes

\[
2D\alpha^2\,\frac{n_0^2/(2\alpha)}{n_0^2/(2\alpha)+N_0n_0/\alpha}
=\frac{2D\alpha^2}{1+2N_0/n_0}.
\]

For \(N_0=5n_0\) and an unchanged \(D\) it is 11 times smaller; the numerical solution, also with \(D\) held fixed, gives 1.51 ns⁻¹. In a real film doping changes \(D\) as well, because the earlier expression assumed equal electron and hole densities. With unequal densities \(n_e,n_h\) but equal gradients, the same flux balance gives \(D=(\mu_en_eD_h+\mu_hn_hD_e)/(\mu_en_e+\mu_hn_h)\), which tends to \(D_h\) in n-type and to the much larger \(D_e\) in p-type material. For \(N_0\gg n_0\) the emitted light counts pairs, and without self-absorption diffusion between reflecting faces becomes invisible. In p-type material the larger \(D\) partly offsets the reduction of the initial rate, but spreading still lowers only the \(n^2\) part of the light, so the drop is small. To explain a large drop by dilution, your colleague therefore needs high injection as well as shallow excitation. Self-absorption opens a second route that works at low injection too. If the detected light has an absorption depth \(1/\beta\), the detected share of the pairs starts near \(\alpha/(\alpha+\beta)\) and ends at \((1-e^{-\beta d})/(\beta d)\). Spreading then lowers the signal to 0.60 for \(1/\beta=2\) µm and to 0.41 for 1 µm. In p-type material this takes a fraction of a nanosecond, in n-type material several nanoseconds.

### How far a real film departs from this

The parameters are rough values for a lightly doped InP film between good barriers; lifetime and surface velocity vary strongly with preparation. I took \(N_0=10^{15}\) cm⁻³, an Auger coefficient of \(10^{-30}\) cm⁶/s, \(S=1000\) cm/s at each face, and detected light with an absorption depth of 10 µm. Relative to the ideal light at 0.434 ns, doping adds 1.7 % (with \(D\) held fixed; its effect on \(D\) shifts the light by roughly another 1 %, up in n-type and down in p-type material), radiative and Auger losses remove 0.5 %, surfaces 1.3 % and self-absorption 3.4 %. Degeneracy raises \(D\) by 6.5 % at the peak density; keeping that increase throughout, which overstates it, removes 2.5 %. With hot carriers included, the combined change is −6 %, and −16 % at 5 ns. The fast drop survives these corrections.

Self-absorption is the assumption to watch. If the detected light has an absorption depth of only 2 µm, as may happen nearer the emission peak, the signal is 15 % lower at 0.434 ns and 43 % lower at 5 ns. This too is a loss of light without a loss of pairs, because carriers that move deeper are seen less well. If the whole spectrum is collected, as in your measurement, the effect can be larger still. Rough models of the InP absorption edge put the emission-weighted depth near 1 µm and lower the signal by roughly a quarter at 0.434 ns and by about 60 % at 5 ns. The 10 µm used above therefore describes detection on the low-energy side, which reduces the effect.

The first few picoseconds need separate care. A 1.59 eV photon leaves 0.25 eV above the 1.34 eV gap. Shared as \(3k_BT\) per pair, this corresponds to 965 K. If the excess temperature decays in 1 ps and the mobility stays fixed, the extra diffusion equals \((965/300-1)\times1\) ps \(\approx2.2\) ps of ordinary diffusion. The change of \(B\) during cooling is not included, so the model does not predict the rise of the signal. Photon recycling is also omitted; it can return no more pairs than radiative recombination removes, which is little here.

Sideways spreading is slow for a wide spot. A Gaussian pair density of width \(\sigma\) along each axis has variance \(\sigma^2+2Dt\), and its integrated square over the area falls as \(1/(\sigma^2+2Dt)\), initially at the rate \(2D/\sigma^2\). For \(\sigma=50\) µm this is \(6\times10^{-4}\) ns⁻¹, or 1.5 % of \(2k\).

Finally, the tail is a better source for the lifetime than the initial drop, but it reflects all losses together, and the factor 2 in the recipe holds only while \(n\gg N_0\). With the corrections that gave the combined change above (detected light with an absorption depth of 10 µm, no sideways spreading) it reads 37 ns, not 50 ns. Most of the difference comes from the faces: once the density is nearly uniform, they add \(2S/d=0.0067\) ns⁻¹ to \(k=0.020\) ns⁻¹, which alone gives 37.5 ns. The close match is partly a cancellation: radiative and Auger loss added to the faces shorten the reading to about 36 ns, and doping added to the faces lengthens it to about 39 ns. Later the density approaches \(N_0\) and the recipe fails: between 100 and 120 ns it returns about 50 ns while the pairs decay with 37 ns. To separate the bulk part, compare films of different thickness with the same surfaces, and read each tail only after the pairs have filled the film. The necessary wait grows as \(d^2\): at 6 µm the slowest spreading term of the ideal light decays in 2.4 ns instead of 0.61 ns. Self-absorption weights the depths unequally, so the cross term between \(a_0\) and \(a_1\) survives and decays in \(1/(Dq_1^2)\), twice as slowly: 1.2 ns at 3 µm and 4.9 ns at 6 µm. With a detection depth of 10 µm and no other correction, the slope between 10 and 20 ns in a 6 µm film reads 42 ns for a true 50 ns. The remaining values are in the numerical output below.

## Computed values

```
temperature 300 K; film 3000 nm; depth 300 nm
mobilities e, h: 4500, 150 cm2/Vs
ambipolar diffusivity: 7.51 cm2/s
peak density 2.0e+17, doping 1.0e+15 cm^-3
true lifetime: 50.0 ns
initial light rate, formula: 16.719 per ns
initial light rate, solver: 16.686 per ns
part from recombination, 2k: 0.040 per ns
apparent lifetime from initial rate: 0.1196 ns
apparent lifetime, first 100 ps: 0.412 ns
apparent lifetime, 10 to 20 ns: 50.00 ns
level after spreading, no loss: 0.2000
slowest spreading time in light: 0.607 ns
time (ns), light, pairs left:
   0.00  1.0000  1.0000
   0.02  0.8434  0.9996
   0.06  0.6990  0.9988
   0.20  0.4957  0.9960
   0.50  0.3462  0.9900
   1.00  0.2538  0.9802
   2.00  0.1960  0.9608
   5.00  0.1638  0.9048
  10.00  0.1341  0.8187
  20.00  0.0899  0.6703
light reaches 1/e at: 0.434 ns
pairs lost by then, film: 0.86 %
pairs lost by then, mosaic: 51.8 %
mosaic patch: area fraction, lifetime (ns)
  0: 0.2000, 50.0000
  1: 0.3314, 1.1862
  2: 0.2056, 0.3019
  3: 0.1122, 0.1346
spreading rate, depth 600 nm: 4.168 per ns
spreading rate, N0 = 5 n0: 1.513 per ns
half-time, film, full and 1/4 pulse: 0.183, 0.199 ns
half-time, true bimolecular: 0.050, 0.196 ns
misread B: 4.17e-08 cm3/s; used B: 1.0e-10
Auger 1.0e-30 cm6/s; surface velocity 1000 cm/s
escape depths: 10000, 2000 nm
degeneracy raises D at the peak by 6.5 %
photon 1.590 eV, gap 1.34 eV, hot start 965 K
cooling time 1.0 ps; clock shift 2.22 ps
change of light (%) at 1/e time and at 5 ns:
  doping: +1.68, +4.48
  radiative + Auger: -0.50, -2.34
  surfaces: -1.32, -7.06
  self-absorption: -3.44, -11.99
  degeneracy (bound): -2.51, -0.02
  hot carriers: -0.21, -0.00
  all six: -6.26, -16.40
  strong self-abs.: -15.07, -43.36
tail lifetime with all six: 37.0 ns
lateral rate, sigma 50 um: 6.00e-04 per ns
```
